# Hybrid orthogonality and s character in a planar dimethylgallium halide

## The question

A monomeric dimethylgallium halide, $(\mathrm{CH_3})_2\mathrm{GaX}$, is modelled as planar at gallium. Its two Ga–C bonds are equivalent, and the C–Ga–C angle is $\theta=130^\circ$. Gallium is at the origin, the molecular plane is $xy$, and $+x$ bisects the C–Ga–C angle, so the halogen lies on the $-x$ side.

Gallium forms its three in-plane bonds with real, orthonormal hybrids of one valence $s$ orbital and the orbitals $p_x$ and $p_y$. The orbital $p_z$ is left unhybridized. The two carbon hybrids point along their bonds:

$$
h_i=\sqrt{w_C}\,s+\sqrt{1-w_C}\,p_{\mathbf n_i},\qquad i=1,2 .
$$

Here $\mathbf n_i$ is a unit vector towards carbon $i$, $p_{\mathbf n}=n_xp_x+n_yp_y$, and $w_C$ is the s share of the hybrid. The angle is given; the model is not asked to explain it.

## Part (a): the carbon hybrids

**Find $w_C$ as a function of $\theta$, state for which angles a solution exists, and evaluate it at $130^\circ$.**

**Answer.** The $s$ orbital is even under inversion through the nucleus and each $p$ orbital is odd, so $\langle s|p_{\mathbf n}\rangle=0$. This holds even if their radial functions differ. Since $p_x$ and $p_y$ are orthonormal,

$$
\langle p_{\mathbf n_1}|p_{\mathbf n_2}\rangle
=n_{1x}n_{2x}+n_{1y}n_{2y}
=\mathbf n_1\cdot\mathbf n_2=\cos\theta .
$$

In the overlap of the two hybrids the cross terms vanish, which leaves

$$
\langle h_1|h_2\rangle=w_C+(1-w_C)\cos\theta=0 .
$$

Collecting the terms in $w_C$ gives $w_C(1-\cos\theta)=-\cos\theta$, and therefore

$$
w_C=\frac{-\cos\theta}{1-\cos\theta}=\frac{\cos\theta}{\cos\theta-1}.
$$

The $s$ parts contribute a positive overlap, which the $p$ parts must cancel. They can do so when $\cos\theta$ is negative. At $90^\circ$ the $p$ parts are already orthogonal, so $w_C=0$. Below $90^\circ$ both terms are non-negative and cannot both vanish, so no real equivalent pair exists. The allowed range is $90^\circ\le\theta\le180^\circ$, and the upper end gives $w_C=1/2$, an $sp$ pair.

For the present angle $\cos130^\circ=-0.64279$, so

$$
w_C=\frac{0.64279}{1.64279}=0.3913 .
$$

Each Ga–C hybrid has about 39 percent s character and 61 percent p character. The p/s ratio is $(1-w_C)/w_C=-1/\cos\theta=1.56$, which may be written $sp^{1.56}$.

## Part (b): the halogen hybrid

**Without assuming its direction, find the third hybrid. Give its s share $w_X$ and the C–Ga–X angle.**

**Answer.** Write $h_3=a\,s+b_xp_x+b_yp_y$. The carbon directions are $\mathbf n_{1,2}=(\cos\tfrac{\theta}{2},\pm\sin\tfrac{\theta}{2})$. Orthogonality to $h_1$ and $h_2$ requires

$$
\sqrt{w_C}\,a+\sqrt{1-w_C}\left(b_x\cos\tfrac{\theta}{2}\pm b_y\sin\tfrac{\theta}{2}\right)=0 .
$$

Subtracting the two equations gives $b_y=0$. Adding them gives

$$
b_x=-\,a\sqrt{\frac{w_C}{1-w_C}}\;\frac{1}{\cos(\theta/2)} .
$$

With $a$ chosen positive, $b_x$ is negative. The hybrid therefore points along $-x$, towards the halogen, and the C–Ga–X angle is $180^\circ-65^\circ=115^\circ$.

Normalization fixes $a^2=w_X$. Part (a) gives $w_C/(1-w_C)=-\cos\theta$, and the half-angle identity is $\cos^2(\theta/2)=(1+\cos\theta)/2$. Hence

$$
1=a^2+b_x^2=a^2\left[1-\frac{2\cos\theta}{1+\cos\theta}\right]
=a^2\,\frac{1-\cos\theta}{1+\cos\theta},
$$

$$
w_X=\frac{1+\cos\theta}{1-\cos\theta}=\frac{0.35721}{1.64279}=0.2174 .
$$

The halogen hybrid has about 22 percent s character and 78 percent p character, a p/s ratio of 3.60.

A sum rule gives the same result. The coefficients of three orthonormal hybrids in three orthonormal orbitals form an orthogonal matrix, whose columns as well as rows have unit length. The $s$ column gives $2w_C+w_X=1$, so $w_X=1-2(0.3913)=0.2174$.

At $\theta=120^\circ$ all three shares equal one third, the $sp^2$ case. Opening the C–Ga–C angle beyond $120^\circ$ moves s character from the halogen hybrid to the carbon hybrids. At $180^\circ$ the third hybrid is a pure $p$ orbital.

## Part (c): sensitivity to the angle

**How much do the two shares change per degree near $130^\circ$? Compare with the full formula at $125^\circ$ and $135^\circ$.**

**Answer.** Put $c=\cos\theta$, so that $w_C=c/(c-1)$. The quotient rule gives

$$
\frac{dw_C}{dc}=\frac{(c-1)-c}{(c-1)^2}=-\frac{1}{(1-c)^2}.
$$

Since $dc/d\theta=-\sin\theta$, the two minus signs cancel:

$$
\frac{dw_C}{d\theta}=\frac{\sin\theta}{(1-\cos\theta)^2}\quad\text{per radian}.
$$

Multiplication by $\pi/180$ gives 0.50 percentage points per degree at $130^\circ$. Because $w_X=1-2w_C$, the halogen share changes by $-0.99$ percentage points per degree.

The full formula gives:

| $\theta$ | $w_C$ (percent) | $w_X$ (percent) |
|---|---:|---:|
| $125^\circ$ | 36.5 | 27.1 |
| $130^\circ$ | 39.1 | 21.7 |
| $135^\circ$ | 41.4 | 17.2 |

In the ideal model, where the hybrids follow the bonds, an error of $5^\circ$ thus moves the halogen share by about 5 percentage points, between a fifth and a quarter of its value at $130^\circ$. The same shift arises if the nuclei stay at $130^\circ$ but the angle between the carbon hybrids differs by $5^\circ$, because orthogonality involves the hybrid directions.

## Part (d): a halogen-bridged dimer

**Dimethylgallium chloride readily forms a dimer in which each gallium is bound to two carbons and two bridging chlorines. Keep the C–Ga–C angle at $130^\circ$, let $p_z$ take part, and assume two equivalent bridge hybrids in the $xz$ plane. What survives of the results above?**

**Answer.** The condition $\langle h_1|h_2\rangle=0$ is unchanged, so each carbon hybrid keeps its 39 percent s character. The space left for the bridge hybrids is spanned by $h_3$ and $p_z$. Two hybrids that are mirror images under $z\to-z$ have the form

$$
k_\pm=\cos\eta\,h_3\pm\sin\eta\,p_z .
$$

Their orthogonality requires $\cos^2\eta-\sin^2\eta=0$, so both squared coefficients are $1/2$. The s share of each bridge hybrid is therefore

$$
w_B=\frac{w_X}{2}=0.1087 .
$$

The argument of part (a), applied to this pair, gives the angle $\varphi$ between them:

$$
\cos\varphi=-\frac{w_B}{1-w_B}=-\frac{0.1087}{0.8913}=-0.122,
\qquad \varphi=97^\circ .
$$

This is an angle between ideal hybrids, not a prediction of the Cl–Ga–Cl angle in the ring.

Three-coordination is thus the assumption that fails on dimerization. With the carbon angle held fixed, the s share per Ga–Cl hybrid falls from 22 to 11 percent. The value of $130^\circ$ is a model input, not a measured angle of the dimer; if the angle changes as well, both shares must be recalculated.

## Part (e): comparison with a molecular calculation

**Planar $(\mathrm{CH_3})_2\mathrm{GaCl}$ was treated by restricted Hartree–Fock theory in the def2-SVP basis, with the C–Ga–C angle fixed at $130^\circ$. The bond lengths were round values: Ga–C 0.195 nm, Ga–Cl 0.220 nm and C–H 0.109 nm. The Ga–C–H angles were $110^\circ$, with one hydrogen of each methyl group in the molecular plane, on the chlorine side.**

**The occupied orbitals were expressed in orthonormal intrinsic atomic orbitals, which are free-atom orbitals (here a minimal set cut from an atomic-natural-orbital, ANO, basis) adapted to the molecule. For each bond, a singular value decomposition of the density-matrix block between gallium $4s,4p_x,4p_y$ and the neighbouring atom gave the normalized gallium hybrid most strongly coupled to that atom. The results were:**

| Quantity | Value |
|---|---:|
| s share, Ga–C hybrid | 44.5 percent |
| s share, Ga–Cl hybrid | 26.2 percent |
| angle between Ga–C hybrids | $132.1^\circ$ |
| overlap of the Ga–C hybrids | 0.074 |
| overlap of Ga–C and Ga–Cl hybrids | 0.082 |
| Ga $4s$ population | 0.916 electrons |
| Ga $4p_x+4p_y$ population | 1.124 electrons |
| Ga $4p_z$ population | 0.146 electrons |

**Explain why the s shares add to more than 100 percent, account for the higher carbon share, and say what the populations show.**

**Answer.** The sum is $2(44.5)+26.2=115.2$ percent (115.3 from the unrounded shares). The sum rule of part (b) requires orthogonal hybrids, whereas these were found separately for each bond and overlap slightly. Normalization of each hybrid alone does not make the s shares add to one.

The excess comes from the positive sign of the overlaps. Let $a_i>0$ be the s coefficient of hybrid $g_i$, let $S_{ij}$ be the overlaps, and let $A=\sum_i a_i^2$ be the sum of the s shares. The vector $u=\sum_i a_i g_i$ has s coefficient $A$ and a p part of length $u_p$. Writing its squared length in two ways gives

$$
A^2+u_p^2=A+2\sum_{i<j}a_ia_jS_{ij},
\qquad
A(A-1)=2\sum_{i<j}a_ia_jS_{ij}-u_p^2 .
$$

With the tabulated shares and overlaps the sum term is $2(0.445)(0.074)+4\sqrt{0.445\times0.262}\,(0.082)=0.178$. By symmetry the p part lies along $x$, and the tabulated shares and angle give $u_p^2\approx0.001$. The right side is therefore positive, so $A>1$, and solving the quadratic gives $A=1.15$, as found.

For two equivalent hybrids with overlap $S$ and mutual angle $\theta_h$, the equation of part (a) becomes

$$
w+(1-w)\cos\theta_h=S,
\qquad
w=\frac{S-\cos\theta_h}{1-\cos\theta_h}.
$$

With $\cos132.1^\circ=-0.670$, the two departures from the ideal model can be separated. Changing the angle while keeping $S=0$ gives $w=0.670/1.670=0.401$, an increase of about 1 percentage point over the ideal 39.1 percent. The overlap then adds $0.074/1.670=0.044$, or about 4 points. The total agrees with the calculated 44.5 percent within rounding. At this geometry, non-orthogonality matters more than the bending of the hybrids away from the bonds. That ranking is specific to $130^\circ$. With the nuclei moved to $120^\circ$, the same analysis keeps the carbon hybrids at $129.6^\circ$, with s shares of 43.9 percent (carbon) and 27.7 percent (chlorine); bending then adds 5.6 points and overlap 5.0. The calculated hybrids thus follow the bonds only weakly, and the slope of part (c) belongs to the ideal model, not to the calculation.

The populations answer a different question from the s shares. A hybrid's s share describes its composition, while a population also depends on how many electrons occupy it. Suppose the ideal hybrids had occupations $n_C,n_C,n_X$ and no density-matrix elements between them. The $4s$ population would be $2w_Cn_C+w_Xn_X$. Since $w_X<w_C$, this cannot exceed $w_C(2n_C+n_X)$. The in-plane total is $0.916+1.124=2.040$ electrons, so the limit is $0.391\times2.040=0.80$ electrons. The calculated value of 0.916 exceeds it. The ideal hybrids with independent occupations therefore cannot reproduce this density.

The $p_z$ orbital, empty in the simplest bonding picture, holds about 0.15 electrons. Chlorine lone pairs and methyl C–H bonds both have components of the right symmetry to donate into it, and the population alone does not separate the two.

Both descriptions place more s character towards carbon than towards chlorine. This is the pattern of Bent's rule, by which p character is concentrated towards the more electronegative substituent. It is not a proof of the rule: in the ideal model the pattern follows from the imposed angle, and the calculation covers only one molecule at fixed, unrelaxed geometry. The calculation also omits electron correlation, relativity, geometry relaxation and dimerization, and the tabulated digits are not converged. The larger def2-TZVP basis gives shares of 44.9 and 26.1 percent, a hybrid angle of $132.4^\circ$, overlaps of 0.077 and 0.085, and populations of 0.911, 1.100 and 0.142. The definition of the orbitals matters more. In def2-SVP, the MINAO reference set gives shares of 47.1 and 27.4 percent, overlaps of 0.116 and 0.108, and $4s$ and in-plane $4p$ populations of 0.859 and 1.011, while localized bond orbitals give shares of 51 and 31 percent. In each case the shares add to more than 100 percent and carbon has the larger one, and the $4s$ population stays above the limit for ideal hybrids in both bases and with both reference sets. The 39 and 22 percent are results for ideal orthogonal hybrids at the stated angle.
